\section*{Franck--Condon symmetry rule for non-totally symmetric modes}

\subsection*{Premises and conventions}

I treat photoionisation from the vibrational ground state of a neutral molecule. Double primes mark the neutral, single primes the ion, and $\omega$ is an angular frequency. My premises are these.

\begin{enumerate}
\item Both orbital electronic states are nondegenerate, and spin--orbit coupling is left out. Spin is then a spectator, and ordinary single-valued representations suffice. The nuclei move on one adiabatic potential in each state, $V''$ or $V'$.
\item The equilibrium geometries of neutral and ion have the same point group $G$, with the same orientation and the same permutations of the nuclei. Rotation is left out.
\item The electronic transition amplitudes $M_\lambda$, one for each photoelectron channel $\lambda$, are constants over the nuclear coordinates and over the band (Condon approximation).
\item For the intensity formulas, both potentials are harmonic with positive $\omega^2$ in every vibration.
\end{enumerate}

By premise 3 a line has the intensity
\begin{equation}
I(0\to v')=\Big(\sum_\lambda |M_\lambda|^2\Big)\,|\langle v'|0''\rangle|^2 ,
\label{eq:condon}
\end{equation}
so every intensity ratio within the band is a ratio of squared vibrational overlaps.

\subsection*{Which modes are displaced}

I use mass-weighted displacements from the neutral's equilibrium. An operation $R\in G$ exchanges identical nuclei and rotates or reflects their displacements, so it acts as an orthogonal matrix. Let $d$ be the displacement vector that leads from the neutral's minimum to the ion's. Both geometries are invariant under $G$, hence
\begin{equation}
R\,d=d\qquad\text{for all }R\in G .
\label{eq:inv}
\end{equation}
Now I decompose $d$ into its components in the irreducible subspaces. Each component must itself be invariant. A nonzero invariant vector spans a one-dimensional totally symmetric subspace, which an irreducible space of any other type cannot contain. So $d$ has components along totally symmetric modes alone.

For a nondegenerate mode $Q$ the argument takes one line. A real one-dimensional orthogonal matrix is $\pm1$. If the mode is not totally symmetric, some $R$ has the value $-1$, and (\ref{eq:inv}) gives $d_Q=-d_Q$, that is, $d_Q=0$.

The quadratic parts of $V''$ and $V'$ are invariant too. By Schur's lemma they contain no cross terms between inequivalent irreducible representations. If the representation of $Q$ occurs once among the vibrations, $Q$ is therefore a normal coordinate of both states, and its overlap is a separate factor in (\ref{eq:condon}). What may change is its frequency.

If a non-totally symmetric representation occurs several times, the normal axes inside its block may rotate on ionisation. Both harmonic Hamiltonians are still even under a sign change of the whole block, whose eigenvalue is $(-1)^{\sum v}$. Then the sum of the quanta in the block changes by an even number. Evenness for each mode separately follows when the axes coincide.

\subsection*{A displaced totally symmetric mode}

Here I add two premises: the mode is not mixed with others, and its frequency is the same in both states, $\omega'=\omega''=\omega$. With displacement $d$ along the mode, the lowering operators are
\begin{equation}
a''=\sqrt{\frac{\omega}{2\hbar}}\Big(Q+\frac{iP}{\omega}\Big),\qquad
a'=a''-\delta,\qquad \delta=d\sqrt{\frac{\omega}{2\hbar}} .
\end{equation}
Since $a''|0''\rangle=0$, I have $a'|0''\rangle=-\delta|0''\rangle$. Projecting on $\langle n'|$ and writing $c_n=\langle n'|0''\rangle$ gives
\begin{equation}
\sqrt{n+1}\;c_{n+1}=-\delta\,c_n
\quad\Longrightarrow\quad
c_n=\frac{(-\delta)^n}{\sqrt{n!}}\,c_0 .
\end{equation}
Normalisation, $\sum_n|c_n|^2=|c_0|^2e^{\delta^2}=1$, fixes $|c_0|^2$, and the progression is Poissonian:
\begin{equation}
|\langle n'|0''\rangle|^2=e^{-S}\frac{S^n}{n!},\qquad
S=\delta^2=\frac{\omega d^2}{2\hbar}.
\label{eq:poisson}
\end{equation}

\subsection*{An undisplaced mode with a changed frequency}

Now let $Q$ be a nondegenerate, non-totally symmetric mode whose representation occurs once. Its Hamiltonians are
\begin{equation}
H''=\tfrac12P^2+\tfrac12\omega''^2Q^2,\qquad
H'=\tfrac12P^2+\tfrac12\omega'^2Q^2 .
\end{equation}
Both commute with $Q\to-Q$, under which the state with $v$ quanta has parity $(-1)^v$. States of opposite parity are orthogonal, so
\begin{equation}
\langle v'|v''\rangle=0\quad\text{unless } v'-v''\text{ is even}.
\label{eq:even}
\end{equation}

For the intensities I express the neutral's lowering operator through the ion's. I insert
\begin{equation}
Q=\sqrt{\frac{\hbar}{2\omega'}}\,(a'+a'^\dagger),\qquad
iP=\sqrt{\frac{\hbar\omega'}{2}}\,(a'-a'^\dagger)
\end{equation}
into $a''=\sqrt{\omega''/2\hbar}\,(Q+iP/\omega'')$ and collect terms:
\begin{equation}
a''=\frac{(\omega'+\omega'')\,a'-(\omega'-\omega'')\,a'^\dagger}{2\sqrt{\omega'\omega''}} .
\end{equation}
The condition $a''|0''\rangle=0$ becomes
\begin{equation}
a'|0''\rangle=r\,a'^\dagger|0''\rangle,\qquad
r=\frac{\omega'-\omega''}{\omega'+\omega''} .
\label{eq:squeeze}
\end{equation}
With $c_v=\langle v'|0''\rangle$, projection on $\langle v'|$ yields
\begin{equation}
\sqrt{v+1}\;c_{v+1}=r\sqrt{v}\;c_{v-1}.
\end{equation}
At $v=0$ this says $c_1=0$, and all odd coefficients then vanish, in agreement with (\ref{eq:even}). For the even ones I set $v=2n-1$:
\begin{equation}
c_{2n}=r\sqrt{\frac{2n-1}{2n}}\;c_{2n-2}.
\label{eq:rec}
\end{equation}
Squaring and iterating from $c_0$ gives the product
\begin{equation}
\prod_{k=1}^{n}\frac{2k-1}{2k}
=\frac{(2n)!}{(2^n n!)^2},
\end{equation}
because multiplying numerator and denominator by $\prod_k 2k=2^n n!$ completes the factorial. Hence
\begin{equation}
\boxed{\;\frac{I(0\to 2n)}{I(0\to 0)}=\frac{(2n)!}{4^n\,(n!)^2}\,r^{2n},
\qquad I(0\to 2n+1)=0\;}
\label{eq:main}
\end{equation}

The absolute share of the first line follows from normalisation. Positive frequencies give $|r|<1$, so the binomial series converges:
\begin{equation}
\sum_{n=0}^{\infty}\frac{(2n)!}{4^n(n!)^2}r^{2n}=\frac{1}{\sqrt{1-r^2}}
\quad\Longrightarrow\quad
|c_0|^2=\sqrt{1-r^2}=\frac{2\sqrt{\omega'\omega''}}{\omega'+\omega''}.
\label{eq:norm}
\end{equation}
Two consequences go into my notes. The $0\to2$ line has the relative intensity $r^2/2$, which is below one half for any pair of positive frequencies. And (\ref{eq:main}) is even in $r$: interchanging the two frequencies leaves the intensities unchanged, so they do not tell me whether the mode has softened or stiffened.

\subsection*{The antisymmetric stretch of a CO$_2$ model}

I take a model of CO$_2$ and its ion in which both are linear and symmetric, with $G=D_{\infty h}$, and in which premises 1--4 hold. Let $m$ be the mass of an outer atom and $M$ that of the central one. Of the three displacements along the axis, one combination is $\sigma_g^+$ and two are $\sigma_u^+$. One of the latter is the translation, with mass-weighted direction $(\sqrt m,\sqrt M,\sqrt m)$. The antisymmetric stretch $Q_3$ must be orthogonal to it, which fixes its unit vector,
\begin{equation}
u=\frac{(\sqrt M,\,-2\sqrt m,\,\sqrt M)}{\sqrt{2(M+2m)}} .
\end{equation}
The masses alone determine $u$, so neutral and ion share the coordinate $Q_3$, as the derivation requires.

The reflection $\sigma_h$ in the plane perpendicular to the axis reverses $Q_3$. It leaves the symmetric stretch and both bending coordinates unchanged. Each full potential is invariant under $\sigma_h$, including any anharmonic couplings. The parity of $v_3$ thus survives as a label when premise 4 is dropped, and under premises 1--3 the rule $\Delta v_3$ even survives with it. The ratios in (\ref{eq:main}) do use premise 4.

For the frequency, let $r_1$ and $r_2$ be the two bond extensions and write the stretching potential as $\frac12 f(r_1^2+r_2^2)+f_{12}r_1r_2$. A displacement $Q_3$ along $u$ gives
\begin{equation}
r_2=-r_1=Q_3\sqrt{\frac{M+2m}{2mM}} .
\end{equation}
The potential becomes $(f-f_{12})\,r_1^2$, and comparison with $\frac12\omega^2Q_3^2$ yields
\begin{equation}
\omega^2=k\Big(\frac1m+\frac2M\Big),\qquad k=f-f_{12}.
\label{eq:freq}
\end{equation}
The mass factor cancels in $r$:
\begin{equation}
r=\frac{\sqrt{k'}-\sqrt{k''}}{\sqrt{k'}+\sqrt{k''}} .
\end{equation}
Within the model, isotopic substitution that keeps the outer atoms alike moves the lines but leaves the intensity ratios of the $Q_3$ progression unchanged.

\subsection*{Numerical illustration}

I set $m=$ 16 amu and $M=$ 12 amu. The force constants are assumed: $k''=$ 1400 N/m for the neutral and $k'=$ 700 N/m for the ion. Equation (\ref{eq:freq}) then gives wavenumbers $\omega/2\pi c$ of 2334 cm$^{-1}$ for the neutral and 1650 cm$^{-1}$ for the ion, so that $r=$ −0.172.

The other modes are held at $0\to0$. From (\ref{eq:main}) and (\ref{eq:norm}) I obtain each line's share of the summed intensity of the $Q_3$ progression:

\begin{center}
\begin{tabular}{cc}
$v_3'$ & share (\%)\\
\hline
0 & 98.5\\
1 & 0\\
2 & 1.45\\
3 & 0\\
4 & 0.0320
\end{tabular}
\end{center}

The $0\to2$ line lies $2\hbar\omega'=$ 409 meV above the $0\to0$ line in ionisation energy and has 1.47 \% of its intensity. These numbers belong to the model with its assumed force constants. Although the force constant falls to 50 \% of its initial value, the $0\to0$ line keeps more than nine tenths of the progression's intensity, because the loss starts at second order in $r$.